# Image correction for a charge shared between two sites

Take a unit charge in a cubic supercell of side 1 nm (10 Å) and relative permittivity 10. If the charge is split into two halves 0.3 nm (3 Å) apart, the image correction is 0.197 to 0.198 eV, depending on the direction of the pair. If it sits at one point, the correction is 0.204 eV. Replacing the two halves by one central charge therefore raises the correction by about 0.007 eV, or 3 to 4 percent. To leading order

\[
\Delta C=C_{\rm one}-C_{\rm two}=\frac{\pi k q^2d^2}{6\,\varepsilon L^3}.
\]

Here \(L\) is the cube side, \(d\) the separation, \(\varepsilon\) the relative permittivity and \(q\) the total charge in units of \(e\). The constant is \(k=e^2/(4\pi\varepsilon_0)=1.440\) eV nm. The correction is \(C=E_{\rm isolated}-E_{\rm periodic}\), the energy to be added to the supercell result. The model is a set of fixed charges in a homogeneous, isotropic, linear dielectric, with a uniform background that makes each cell neutral. The cell and the permittivity are held fixed in the comparison.

## Back of the envelope

Replace the cube by a sphere of equal volume. It holds the charge \(q\) and a background of density \(-q/L^3\), so it is neutral, and as a first guess its neighbours can be ignored.

A single charge sits at the centre, where the background exerts no force on it. Now move each half out to \(r=d/2\), on opposite sides. By Gauss's law the background inside radius \(r\) pulls a half-charge inward with the force

\[
F=\frac{k}{\varepsilon}\,\frac q2\,\frac{1}{r^2}\left(\frac{q}{L^3}\,\frac{4\pi r^3}{3}\right)
=\frac{2\pi kq^2}{3\varepsilon L^3}\,r .
\]

The work against this force, from the centre to \(d/2\), is

\[
\int_0^{d/2}F\,dr=\frac{2\pi kq^2}{3\varepsilon L^3}\,\frac{d^2}{8}
=\frac{\pi kq^2d^2}{12\,\varepsilon L^3}.
\]

Two halves cost twice this, \(\pi kq^2d^2/(6\varepsilon L^3)\). The periodic energy of the pair is higher by this amount, so its correction is smaller by the same amount. With the numbers,

\[
\Delta C\approx\frac{3.142\times1.440\times(0.3)^2}{6\times10\times1^3}\ {\rm eV}=0.0068\ {\rm eV}.
\]

The mutual repulsion of the halves was left out on purpose. It is present in the isolated defect as well, and cancels in \(C\). What remains to be shown is that the cubic array of neighbours does not spoil the estimate.

## Controlled derivation

**The correction as a sum over pairs.** Let \(\psi(\mathbf r)\) be the potential of a unit point charge repeated on the cubic lattice, together with its background, in units where an isolated charge gives \(1/r\). It obeys

\[
\nabla^2\psi=-4\pi\left[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1{L^3}\right],
\]

and its cell average is set to zero. The electrostatic energy per cell is half the integral of the total charge density times the potential. The background part of this integral vanishes, because a constant density multiplies a potential of zero average. Only the energy of the point charges in the potential remains.

In the isolated system each \(\psi\) is replaced by \(1/r\). Define

\[
u(\mathbf r)=\psi(\mathbf r)-\frac1r .
\]

The infinite self-energy of each point charge is the same in both systems and drops out of the difference, leaving the finite value \(u(0)\). Hence

\[
C=-\frac{k}{2\varepsilon}\sum_{i,j}q_iq_j\,u(\mathbf r_i-\mathbf r_j),
\]

where the terms with \(i=j\) are included. They describe each charge interacting with its own images and with the background.

**The shape of \(u\).** For \(r<L\) the only delta function is the one at the origin, and subtracting \(1/r\) removes it. There

\[
\nabla^2u=\frac{4\pi}{L^3}.
\]

Write \(u(0)=-\alpha/L\), which defines the number \(\alpha\). Inversion symmetry forbids odd powers. Reflections such as \(x\to-x\) forbid products such as \(xy\), and exchange of the axes makes the coefficients of \(x^2\), \(y^2\) and \(z^2\) equal. The quadratic part is therefore \(Ar^2\). Since \(\nabla^2r^2=6\), we need \(6A=4\pi/L^3\), and

\[
u(\mathbf r)=-\frac{\alpha}{L}+\frac{2\pi r^2}{3L^3}+h(\mathbf r).
\]

The remainder \(h\) satisfies \(\nabla^2h=0\), vanishes at the origin and starts at fourth order.

**One charge and two halves.** For one charge the sum has a single term:

\[
C_{\rm one}=-\frac{kq^2}{2\varepsilon}u(0)=\frac{kq^2\alpha}{2\varepsilon L}.
\]

For two halves there are four terms, each with the factor \(q^2/4\). Two contain \(u(0)\) and two contain \(u(\mathbf d)\):

\[
C_{\rm two}=-\frac{k}{2\varepsilon}\,\frac{q^2}{4}\,\bigl[2u(0)+2u(\mathbf d)\bigr]
=-\frac{kq^2}{4\varepsilon}\bigl[u(0)+u(\mathbf d)\bigr].
\]

Subtracting,

\[
\Delta C=\frac{kq^2}{4\varepsilon}\bigl[u(\mathbf d)-u(0)\bigr]
=\frac{\pi kq^2d^2}{6\varepsilon L^3}+\frac{kq^2}{4\varepsilon}h(\mathbf d).
\]

The first term is the envelope result. Moreover, the average of a harmonic function over a sphere equals its value at the centre, here \(h(0)=0\). For \(d<L\) the first term is thus the exact average of \(\Delta C\) over all directions of the pair, within this model.

An Ewald sum gives \(\alpha=2.837\), so that

\[
C_{\rm one}=\frac{1.440\times2.837}{2\times10\times1}\ {\rm eV}=0.204\ {\rm eV}.
\]

The leading change relative to this correction is

\[
\frac{\Delta C}{C_{\rm one}}=\frac{\pi kq^2d^2}{6\varepsilon L^3}\,\frac{2\varepsilon L}{kq^2\alpha}
=\frac{\pi d^2}{3\alpha L^2}=0.033 .
\]

The permittivity has cancelled. The change is small because it carries the factor \((d/L)^2=0.09\) and a numerical prefactor \(\pi/(3\alpha)\) well below one.

**The effect of direction.** The leading part of \(h\) comes from the images. For \(r<R\), the expansion of \(1/|\mathbf r-\mathbf R|\) in Legendre polynomials contains the fourth-order term \(r^4P_4(\cos\gamma)/R^5\), with \(\gamma\) the angle between \(\mathbf r\) and \(\mathbf R\). The background, summed in spherical shells, has no such angular part.

The sum over images must have cubic symmetry. The fourth-order polynomials with this symmetry are combinations of \(x^4+y^4+z^4\) and \(r^4\). Their Laplacians are \(12r^2\) and \(20r^2\), so the harmonic combination is \(x^4+y^4+z^4-\tfrac35r^4\). Along a cube axis it equals \(\tfrac25r^4\), which fixes the prefactor:

\[
h(\mathbf d)\approx S_4\,\frac52\left(n_x^4+n_y^4+n_z^4-\frac35\right)\frac{d^4}{L^5}.
\]

Here \(\mathbf n=\mathbf d/d\), and \(S_4=3.108\) is the sum of \(P_4(\cos\theta)/R^5\) over the lattice of unit spacing, with \(\theta\) measured from a cube axis. The angular factor, including the \(\tfrac52\), is \(1\) along [100], \(-\tfrac14\) along [110] and \(-\tfrac23\) along [111]. For [100] the contribution to \(\Delta C\) is

\[
\frac{1.440\times3.108\times(0.3)^4}{4\times10\times1^5}\ {\rm eV}=0.0009\ {\rm eV}.
\]

## Comparison

The full Ewald result contains every order in \(d/L\):

| Pair direction | Two terms (eV) | Ewald (eV) |
|---|---:|---:|
| [100] | 0.0077 | 0.0077 |
| [110] | 0.0066 | 0.0065 |
| [111] | 0.0062 | 0.0062 |

The two-term values differ from the Ewald values by less than 0.00003 eV. The envelope value of 0.0068 eV lies between the extremes, as an average must.

In a larger cell the change falls as \(L^{-3}\), while the correction itself falls only as \(L^{-1}\). At \(L=2\) nm, with the same pair along [100], the Ewald difference is 0.00088 eV and the quadratic formula gives 0.00085 eV. The excess over the formula has dropped from 14 percent at 1 nm to about 3 percent, in line with the extra factor \((d/L)^2\) of the next term. In the opposite limit, as \(d\) approaches \(L\) along a cube axis, one half runs into an image of the other. There \(u\) diverges and the expansion fails.

## Unequal shares and smeared charge

For several charges near one another, insert the quadratic part of \(u\) into the sum for \(C\). With \(q=\sum_iq_i\), \(\mathbf p=\sum_iq_i\mathbf r_i\) and \(Q=\sum_iq_ir_i^2\),

\[
\sum_{i,j}q_iq_j|\mathbf r_i-\mathbf r_j|^2
=\sum_{i,j}q_iq_j\left(r_i^2+r_j^2-2\mathbf r_i\cdot\mathbf r_j\right)=2qQ-2p^2 .
\]

To this order, the correction is therefore lowered, relative to one point charge \(q\), by the following amount (a negative value, possible for charges of mixed sign, means that it is raised):

\[
\frac{k}{2\varepsilon}\,\frac{2\pi}{3L^3}\,(2qQ-2p^2)=\frac{2\pi k}{3\varepsilon L^3}\,(qQ-p^2).
\]

If the two sites carry \(fq\) and \((1-f)q\), the double sum is \(2f(1-f)q^2d^2\), and the lowering is proportional to \(f(1-f)\). It is largest for equal halves and vanishes when all the charge is on one site. The word "central" is therefore not essential: a single charge has the same image correction wherever it sits in the homogeneous cell.

Real charge is also spread around each site. A Gaussian of width \(\sigma\) in each direction adds \(3\sigma^2q\) to \(Q\), and so lowers \(C\) by \(2\pi kq^2\sigma^2/(\varepsilon L^3)\). For \(\sigma=0.05\) nm this is 0.0023 eV. If the single charge and both halves have the same width, both corrections fall equally and \(\Delta C\) is unchanged, apart from negligible overlap with the images. A plain Fourier sum for such Gaussian charges, which uses no Ewald splitting, reproduces the three Ewald differences in the table. If a smeared pair is replaced by a sharp point, the two effects add to between 0.008 and 0.010 eV, depending on the direction of the pair.

## Reading the number for a real oxide

A hole shared by two neighbouring oxygen sites in HfO2 is a case of this kind, with a site distance of roughly 0.25 to 0.3 nm and a supercell about 1 nm wide. The values here use 0.3 nm; at 0.25 nm the leading change is about 30 percent smaller. The permittivity of 10 is a round value typical of neither screening limit: roughly 5 applies when the ions are frozen and roughly 20 when they relax. These two values give

- frozen ions: a one-charge correction of 0.41 eV and a leading change of 0.014 eV;
- relaxed ions: a one-charge correction of 0.10 eV and a leading change of 0.003 eV.

The choice of screening thus moves the correction by about 0.3 eV, far more than the shape of the charge does. The real oxide also breaks the assumptions of a cubic cell and of isotropy. In a non-cubic cell the quadratic part of \(u\) depends on direction, by about 10 percent either way for a \(2\times2\times2\) monoclinic cell, and only its average over directions keeps the value above, with \(L^3\) read as the cell volume. With illustrative permittivities of 12, 10 and 8 along the cube axes, the change lies between 0.0058 and 0.0092 eV for pairs along those axes, against 0.0077 eV in the isotropic case. Screening is also incomplete at short range. Adding an unscreened part that decays over an assumed 0.1 nm raises the [100] value by about 0.0004 eV. This estimate depends strongly on the assumed length: with 0.15 nm it would be about 0.003 eV.

A change of 0.007 eV is about a quarter of the thermal energy at 300 K, 0.026 eV. With frozen ions the leading change is about half of it. This supports using a single-point correction for a compact shared charge, provided that \(d\) is well below \(L\) and an error of this size is acceptable. The estimate refers to a point correction without potential alignment. Averaged over a sphere that encloses the pair, the potential of the two halves exceeds that of one central charge by \((kq/\varepsilon)[u(\mathbf d/2)-u(0)]\), whose quadratic part times \(q\) is again \(\pi kq^2d^2/(6\varepsilon L^3)\). Within this model, a scheme that aligns the far potential therefore already contains the leading change, and it must not be applied a second time.

It does not show that the shared and the one-site hole have nearly equal energies. In the classical model, with bulk screening and a permittivity of 10, two isolated half-charges repel each other with

\[
\frac{kq^2}{4\varepsilon d}=\frac{1.440}{4\times10\times0.3}\ {\rm eV}=0.12\ {\rm eV},
\]

but this is not an energy of a real hole. One hole does not repel itself: the unscreened part \(kq^2/(4d)\) is self-interaction, which exchange cancels in the exact theory. Stretched H2+ shows no such term in Hartree-Fock, which is exact for one electron, while the local-density approximation does show it. What differs between the two states is the polarization of the medium, the bonding and the lattice distortion. All these differences belong to the defect itself and must come from the supercell calculation. The image correction removes only the effect of periodic repetition and the background. The remaining values are in the numerical output.

## Table of computed values

```
Coulomb constant e^2/(4 pi eps0): 1.439965 eV nm
cube side L: 1.00 nm; separation d: 0.30 nm
relative permittivity: 10.0
cubic lattice constant alpha: 2.837297 (no unit)
correction, one unit charge: 0.20428 eV
difference, quadratic formula: 0.006786 eV
difference, average over directions: 0.006786 eV
difference / one-charge correction: 3.32 percent
lattice sum S4: 3.1082 (no unit)
pair along [100]: correction 0.19657 eV
  difference, Ewald: 0.007715 eV
  fourth-order term: +0.000906 eV
  difference, Gaussian charges: 0.007715 eV
pair along [110]: correction 0.19774 eV
  difference, Ewald: 0.006539 eV
  fourth-order term: -0.000227 eV
  difference, Gaussian charges: 0.006539 eV
pair along [111]: correction 0.19807 eV
  difference, Ewald: 0.006210 eV
  fourth-order term: -0.000604 eV
  difference, Gaussian charges: 0.006210 eV
L = 1.5 nm, [100]: Ewald difference 0.002131 eV
  quadratic formula: 0.002011 eV
L = 2.0 nm, [100]: Ewald difference 0.000877 eV
  quadratic formula: 0.000848 eV
frozen ions, permittivity 5: one-charge correction 0.40856 eV
  quadratic difference: 0.013571 eV
relaxed ions, permittivity 20: one-charge correction 0.10214 eV
  quadratic difference: 0.003393 eV
anisotropic permittivity x, y, z: 12, 10, 8
  one-charge correction: 0.20488 eV
  difference, pair along x: 0.009150 eV
  difference, pair along y: 0.007789 eV
  difference, pair along z: 0.005797 eV
Gaussian width sigma: 0.05 nm
  lowering of each correction by smearing: 0.002262 eV
short-range screening decay length: 0.10 nm
  added to [100] difference: 0.000375 eV
mutual repulsion of isolated halves: 0.12000 eV
thermal energy at 300 K: 0.02585 eV
```
